# Why small facets need one nucleus per layer and large facets several: a numerical check

```python
# Result under test: a facet of side L, with nucleation rate J (per area and
# time) and island edge speed v, changes from one nucleus per layer to several
# at L* = c (v/J)^(1/3).  The control number is Lam = J L^3 / v.
# P1 = probability that a layer begun on a complete facet has one nucleus.
# Example units: eV, K, s; nm for atomic lengths, um for facet lengths.
import numpy as np
from scipy import constants
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma as gamma_function, ive, kve

rng = np.random.default_rng(12345)
KB = constants.k / constants.e  # eV/K


# ---------- single-nucleus probability by quadrature ----------
def square_distances(m):
    g = (np.arange(m) + 0.5) / m
    x, y = [a.ravel() for a in np.meshgrid(g, g)]
    return np.hypot(x[:, None] - x, y[:, None] - y)


def p_single(lam, mean_dist):
    return np.mean(np.exp(-lam * mean_dist))


def lam_at(prob, mean_dist):
    return brentq(lambda q: p_single(q, mean_dist) - prob, 1e-6, 100)


dist = square_distances(30)
sweep = dist.mean(axis=1)      # mean distance from each first-nucleus site
d_mean = sweep.mean()
lam_half = lam_at(0.5, sweep)
c_half = lam_half ** (1 / 3)
coarse = lam_at(0.5, square_distances(20).mean(axis=1))
assert abs(coarse / lam_half - 1) < 3e-3


# ---------- direct simulation of one layer, in dimensional variables -------
def simulate_single(J, v, L, trials=40000):
    window = np.sqrt(2) * L / v
    first = rng.random((trials, 2)) * L
    counts = rng.poisson(J * L**2 * window, trials)
    owner = np.repeat(np.arange(trials), counts)
    delta = rng.random((owner.size, 2)) * L - first[owner]
    t = rng.random(owner.size) * window
    bare = np.hypot(delta[:, 0], delta[:, 1]) > v * t
    return np.mean(np.bincount(owner[bare], minlength=trials) == 0)


# statistical error of each simulated probability is at most 0.0025
half_checks = []
for J, v in [(1.0, 1.0), (8.0, 0.5), (0.02, 3.0)]:
    half_checks.append(simulate_single(J, v, c_half * (v / J) ** (1 / 3)))
    assert abs(half_checks[-1] - 0.5) < 0.011
for lam in (0.3, 6.0):
    assert abs(simulate_single(lam, 1, 1) - p_single(lam, sweep)) < 0.011


# ---------- continuing growth: level = longest chain of covering discs -----
def continuing_growth(lam, span):
    n = rng.poisson(lam * span)
    t = np.sort(rng.random(n)) * span
    x, y = rng.random((2, n))
    level = np.zeros(n, dtype=int)
    start, base = 0, 0
    for k in range(n):
        while t[k] - t[start] >= np.sqrt(2):
            base = max(base, level[start])
            start += 1
        s = slice(start, k)
        seen = (x[s] - x[k])**2 + (y[s] - y[k])**2 <= (t[k] - t[s])**2
        level[k] = 1 + (level[s] * seen).max(initial=base)
    top = np.maximum.accumulate(level)
    i0 = np.searchsorted(t, 0.2 * span)     # discard the start-up
    nuclei = (n - 1 - i0) / (top[-1] - top[i0])
    per_layer = np.bincount(level)[1:-5]
    return nuclei, np.mean(per_layer == 1)


n_small, single_small = continuing_growth(0.1, 4e5)
n_half, single_half = continuing_growth(lam_half, 30000 / lam_half)
n_400, single_400 = continuing_growth(400.0, 30.0)
n_4000, _ = continuing_growth(4000.0, 10.0)
slope = np.log(n_4000 / n_400) / np.log(10)
rate_const = 4000 ** (2 / 3) / n_4000
assert abs(n_small - (1 + 0.1 * d_mean)) < 0.006
assert single_small > 0.9 and single_400 < 0.02
# finite facets still bend the power law slightly at these sizes
assert abs(slope - 2 / 3) < 0.07

# ---------- one layer on an unbounded plane (periodic simulation) ----------
plane_const = gamma_function(4 / 3) * (3 / np.pi) ** (1 / 3)
lam_p, found = 4000.0, []
t_end = 3 * lam_p ** (-1 / 3)
for _ in range(40):
    n = rng.poisson(lam_p * t_end)
    t = np.sort(rng.random(n)) * t_end
    x, y = rng.random((2, n))
    dx, dy = x[:, None] - x, y[:, None] - y
    dx, dy = dx - np.round(dx), dy - np.round(dy)
    dt = t[:, None] - t
    covered = ((dt > 0) & (dx**2 + dy**2 <= dt**2)).any(axis=1)
    found.append(np.sum(~covered))
plane_sim = np.mean(found) / lam_p ** (2 / 3)
assert abs(plane_sim / plane_const - 1) < 0.03

# ---------- example: rough parameters in the regime of GaN mesas ----------
T, dmu, step_energy = 1300.0, 0.040, 0.80   # K, eV per pair, eV/nm
a_lat, prefactor = 0.319, 1e13              # nm, 1/(um^2 s)
k_eq, lam_s = 0.60, 0.20                    # layers/s, um
heat, disl = 3.5, 1e6                       # eV per pair, 1/cm^2
site = np.sqrt(3) / 2 * a_lat**2            # nm^2 per pair


def barrier_of(mu, edge=step_energy):
    return np.pi * edge**2 * site / mu


def growth(temp=T, mu=dmu, edge=step_energy, pre=prefactor):
    J = pre * np.exp(-barrier_of(mu, edge) / (KB * temp))
    v = 2 * lam_s * k_eq * np.expm1(mu / (KB * temp))
    return J, v, c_half * (v / J) ** (1 / 3)


J, v, L_star = growth()
barrier, r_crit = barrier_of(dmu), step_energy * site / dmu
peak = minimize_scalar(
    lambda r: -(2*np.pi*r*step_energy - np.pi*r**2*dmu/site),
    bounds=(0.01, 20), method="bounded")
assert abs(-peak.fun / barrier - 1) < 1e-6
assert abs(peak.x / r_crit - 1) < 1e-3

# adatom excess s beside a step: s'' = s - 1, s(0)=0, s(far)=1 (unit lam_s)
m, h = 600, 0.02
matrix = (np.diag(np.full(m, 2 / h**2 + 1))
          - np.diag(np.full(m - 1, 1 / h**2), 1)
          - np.diag(np.full(m - 1, 1 / h**2), -1))
source = np.ones(m)
source[-1] += 1 / h**2
s = np.linalg.solve(matrix, source)
supply = k_eq * np.expm1(dmu / (KB * T))
v_numeric = 2 * lam_s * supply * (4 * s[0] - s[1]) / (2 * h)
assert abs(v_numeric / v - 1) < 1e-3
u_fd = h * np.arange(1, m + 1)
assert np.max(np.abs(s - (1 - np.exp(-u_fd)))) < 1e-3

# ---------- neglected effects, for the numbers of the example ----------
# depletion: local nucleation rate at distance u from the moving edge
u = np.linspace(1e-5, 120, 120001)
sigma = np.expm1(dmu / (KB * T))
mu_u = KB * T * np.log1p(-sigma * np.expm1(-u / lam_s))
local = np.exp(-(barrier_of(mu_u) - barrier) / (KB * T))
active = cumulative_trapezoid(local, u, initial=0)
dead_width = u[-1] - active[-1]


def p_depleted(L):
    g = np.interp(L * dist, u, active).mean(axis=1)
    return np.mean(np.exp(-J / v * L**2 * g))


L_depleted = brentq(lambda q: p_depleted(q) - 0.5, L_star / 3, 4 * L_star)
assert L_depleted > L_star


# young islands: curved-edge diffusion field and curvature-raised equilibrium
def slowness(r):
    z = r / lam_s
    field = 0.5 * (kve(1, z) / kve(0, z) + ive(1, z) / ive(0, z))
    edge_mu = dmu * (r_crit * 1e-3) / r
    drive = 1 - np.expm1(edge_mu / (KB * T)) / sigma
    return 1 / (field * drive)


radius = L_star / 2
r_start = 2 * r_crit * 1e-3
travel = quad(lambda q: slowness(np.exp(q)) * np.exp(q),
              np.log(r_start), np.log(radius), limit=200)[0]
young_shift = travel - radius

# hexagonal islands on a hexagonal facet of the same area: spreading only, J
# kept.  At equal step energy a hexagonal critical island also has a barrier
# 10% higher than a circular one, which multiplies L* by a further 3.9.
g = (np.arange(36) + 0.5) / 18 - 1
hx, hy = [q.ravel() for q in np.meshgrid(1.2 * g, 1.2 * g)]
normals = [(np.cos(q), np.sin(q)) for q in np.pi / 3 * np.arange(3)]
inside = np.max([abs(p * hx + q * hy) for p, q in normals], axis=0) <= 1
hx, hy = [q[inside] / np.sqrt(2 * np.sqrt(3)) for q in (hx, hy)]
ex, ey = hx[:, None] - hx, hy[:, None] - hy
gauge = np.max([abs(p * ex + q * ey) for p, q in normals], axis=0)
c_hex = lam_at(0.5, gauge.mean(axis=1)) ** (1 / 3)

# warmer by 1 K: dmu changes as at fixed vapour, d(dmu/T)/dT = -heat/T^2;
# k_eq is kept constant for simplicity
T_warm = T + 1
mu_warm = T_warm * (dmu / T + heat * (1 / T_warm - 1 / T))
L_warm = growth(temp=T_warm, mu=mu_warm)[2]
L_edge = growth(edge=1.1 * step_energy)[2]
L_pre = growth(pre=10 * prefactor)[2]
threads = disl * 1e-8 * L_star**2

# ---------- output ----------
print(f"mean distance in unit square: {d_mean:.4f}")
print(f"Lam at P1 = 1/2: {lam_half:.4f}")
print(f"c in L* = c (v/J)^(1/3): {c_half:.4f}")
print("simulated P1 at L*, three (J,v) pairs:",
      " ".join(f"{q:.3f}" for q in half_checks))
print(f"continuing growth, Lam=0.1: nuclei/layer {n_small:.4f}")
print(f"  first-order formula: {1 + 0.1 * d_mean:.4f}")
print(f"  fraction of one-nucleus layers: {single_small:.3f}")
print(f"continuing growth at Lam of L*: nuclei/layer {n_half:.3f}")
print(f"  fraction of one-nucleus layers: {single_half:.3f}")
print(f"nuclei/layer at Lam=400: {n_400:.1f}")
print(f"nuclei/layer at Lam=4000: {n_4000:.1f}")
print(f"exponent between them: {slope:.3f} (limit 2/3)")
print(f"layer rate/(J v^2)^(1/3) at Lam=4000: {rate_const:.3f}")
print(f"plane constant, formula: {plane_const:.4f}")
print(f"plane constant, simulated: {plane_sim:.4f}")
print(f"temperature: {T:.0f} K, kT = {KB * T:.4f} eV")
print(f"driving force: {dmu:.3f} eV per pair")
print(f"step energy: {step_energy:.2f} eV/nm")
print(f"lattice constant: {a_lat:.3f} nm")
print(f"area per pair: {site:.4f} nm^2")
print(f"nucleation prefactor: {prefactor:.0e} /(um^2 s)")
print(f"equilibrium exchange: {k_eq:.2f} layers/s")
print(f"adatom diffusion length: {lam_s:.2f} um")
print(f"critical radius: {r_crit:.2f} nm")
print(f"barrier: {barrier:.3f} eV = {barrier / (KB * T):.1f} kT")
print(f"supersaturation: {sigma:.3f}")
print(f"net supply: {supply:.3f} layers/s")
print(f"nucleation rate J: {J:.2e} /(um^2 s)")
print(f"edge speed v: {v:.4f} um/s")
print(f"(v/J)^(1/3): {(v / J) ** (1 / 3):.2f} um")
print(f"crossover size L*: {L_star:.2f} um")
for prob in (0.9, 0.1):
    size = (lam_at(prob, sweep) * v / J) ** (1 / 3)
    print(f"size where P1 = {prob}: {size:.2f} um")
for L in (4.0, 60.0):
    lam = J * L**3 / v
    count, _ = continuing_growth(lam, 20000 / lam)
    print(f"facet {L:.0f} um: Lam {lam:.3g}, P1 {p_single(lam, sweep):.3g}")
    print(f"  wait 1/(J L^2) {1 / (J * L**2):.3g} s, L/v {L / v:.3g} s")
    print(f"  nuclei/layer in continuing growth: {count:.2f}")
print(f"depletion: dead width beside edge {dead_width:.2f} um")
print(f"  L* with depletion: {L_depleted:.2f} um")
print(f"young islands: shift of travel length {young_shift:.3f} um")
print(f"hexagonal spreading at fixed J: c = {c_hex:.3f}, L* x {c_hex / c_half:.3f}")
print(f"heat of growth (rough): {heat:.1f} eV per pair")
print(f"1 K warmer: driving force {mu_warm:.4f} eV")
print(f"  L* x {L_warm / L_star:.2f}")
print(f"step energy +10%: L* x {L_edge / L_star:.1f}")
print(f"prefactor x10: L* x {L_pre / L_star:.3f}")
print(f"screw dislocations (rough): {disl:.0e} /cm^2")
print(f"  mean number on L*^2: {threads:.2f}")
print(f"  chance of none: {np.exp(-threads):.2f}")
print("tests ok")
```

Running it gives:

```
mean distance in unit square: 0.5211
Lam at P1 = 1/2: 1.3421
c in L* = c (v/J)^(1/3): 1.1031
simulated P1 at L*, three (J,v) pairs: 0.499 0.500 0.501
continuing growth, Lam=0.1: nuclei/layer 1.0519
  first-order formula: 1.0521
  fraction of one-nucleus layers: 0.949
continuing growth at Lam of L*: nuclei/layer 1.608
  fraction of one-nucleus layers: 0.527
nuclei/layer at Lam=400: 39.4
nuclei/layer at Lam=4000: 177.1
exponent between them: 0.652 (limit 2/3)
layer rate/(J v^2)^(1/3) at Lam=4000: 1.423
plane constant, formula: 0.8794
plane constant, simulated: 0.8841
temperature: 1300 K, kT = 0.1120 eV
driving force: 0.040 eV per pair
step energy: 0.80 eV/nm
lattice constant: 0.319 nm
area per pair: 0.0881 nm^2
nucleation prefactor: 1e+13 /(um^2 s)
equilibrium exchange: 0.60 layers/s
adatom diffusion length: 0.20 um
critical radius: 1.76 nm
barrier: 4.430 eV = 39.5 kT
supersaturation: 0.429
net supply: 0.257 layers/s
nucleation rate J: 6.71e-05 /(um^2 s)
edge speed v: 0.1030 um/s
(v/J)^(1/3): 11.53 um
crossover size L*: 12.72 um
size where P1 = 0.9: 6.77 um
size where P1 = 0.1: 19.12 um
facet 4 um: Lam 0.0417, P1 0.979
  wait 1/(J L^2) 931 s, L/v 38.8 s
  nuclei/layer in continuing growth: 1.02
facet 60 um: Lam 141, P1 1.06e-25
  wait 1/(J L^2) 4.14 s, L/v 583 s
  nuclei/layer in continuing growth: 20.41
depletion: dead width beside edge 0.82 um
  L* with depletion: 13.28 um
young islands: shift of travel length 0.008 um
hexagonal spreading at fixed J: c = 1.126, L* x 1.021
heat of growth (rough): 3.5 eV per pair
1 K warmer: driving force 0.0373 eV
  L* x 2.46
step energy +10%: L* x 15.9
prefactor x10: L* x 0.464
screw dislocations (rough): 1e+06 /cm^2
  mean number on L*^2: 1.62
  chance of none: 0.20
tests ok
```
